# Charge-State Populations of an Oxygen Vacancy: verification in Python

```python
# Result under test: for an oxygen vacancy in charge states 0, +, 2+ with
# spin degeneracies 1, 2, 1, thermal equilibrium gives
#     N0*N2/N1**2 = (1/4)*exp(-U/kT),   U = E0 + E2 - 2*E1.
# N_q: population of charge state q; E_q: its relaxed energy (eV);
# mu: Fermi level (eV) from the conduction band edge; kT: thermal energy (eV).
# A vacancy of charge q holds 2-q electrons. R: lattice relaxation energy
# for one electron; Uc: bare repulsion of two electrons; U = Uc - 2R.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

e = const.e
kB = const.k / e


def annihilators(count):
    """Fermion annihilation matrices for `count` spin-orbitals."""
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    sign = np.diag([1.0, -1.0])
    result = []
    for k in range(count):
        matrix = np.eye(1)
        for j in range(count):
            factor = sign if j < k else lower if j == k else np.eye(2)
            matrix = np.kron(matrix, factor)
        result.append(matrix)
    return result


# Round model parameters
mode = 0.05          # local vibration quantum, eV
R = 0.30             # relaxation energy for one electron, eV
site_energy = -0.10  # unrelaxed one-electron energy, eV
bare_repulsion = {-1: 0.50, +1: 0.70}
density = 1e18       # vacancies per cm3
mass_ratio = 1.0
permittivity = 50.0
gap = 2.8
upper_level = site_energy - R    # eps(2+/+) = E1 - E2


def vibronic_spectrum(Uc, cutoff=150):
    """Diagonalize one orbital with two spins coupled to a quantized mode."""
    up, down = annihilators(2)
    n_up, n_down = up.T @ up, down.T @ down
    number = n_up + n_down
    b = np.diag(np.sqrt(np.arange(1, cutoff)), 1)
    coupling = np.sqrt(R * mode)
    H = np.kron(site_energy * number + Uc * n_up @ n_down, np.eye(cutoff))
    H += mode * np.kron(np.eye(4), b.T @ b)
    H -= coupling * np.kron(number, b + b.T)
    energy, vectors = np.linalg.eigh(H)
    electrons = np.kron(np.diag(number), np.ones(cutoff))
    share = np.array([(vectors[np.isclose(electrons, n)] ** 2).sum(axis=0)
                      for n in (0, 1, 2)])
    return energy, share


def traced_fractions(spectrum, mu, kT):
    """Fractions of charge 0, +, 2+ from traces over the full spectrum."""
    energy, share = spectrum
    traces = share @ np.exp(-(energy - energy.min()) / kT)
    weights = traces * np.exp(np.arange(3) * mu / kT)
    return weights[::-1] / weights.sum()


def law(U, kT):
    return 0.25 * np.exp(-U / kT)


def formula_fractions(U, mu, kT):
    root = np.sqrt(law(U, kT))
    x = np.exp((mu - upper_level - U / 2) / kT)
    weights = np.array([root * x, 1.0, root / x])
    return weights / weights.sum()


def band_density(kT, mass=mass_ratio):
    """Effective density of states of the conduction band, cm^-3."""
    return 2 * (2 * np.pi * mass * const.m_e * kT * e / const.h**2)**1.5 / 1e6


def fermi_level(U, kT, mass=mass_ratio):
    def imbalance(mu):
        f = formula_fractions(U, mu, kT)
        electrons = np.log(band_density(kT, mass)) + mu / kT
        return electrons - np.log(density * (f[1] + 2 * f[2]))
    return brentq(imbalance, -1.5, 0.2, xtol=1e-13)


print(f"vacancy density = {density:.2e} cm^-3")
print(f"local mode quantum = {mode:.3f} eV")
print(f"one-electron relaxation energy R = {R:.2f} eV")
print(f"unrelaxed one-electron energy = {site_energy:.2f} eV")
print(f"level (2+/+) from band edge = {upper_level:.2f} eV")
print(f"effective mass = {mass_ratio:.1f} electron masses")
print(f"relative permittivity = {permittivity:.0f}; gap = {gap:.1f} eV")
for T in (300, 500):
    print(f"T = {T} K: kT = {kB*T:.5f} eV, kT ln4 = {kB*T*np.log(4):.5f} eV, "
          f"Nc = {band_density(kB*T):.3e} cm^-3")

# Full quantum traces against the law, its maximum and the fractions
saved = {}
for sign_U, Uc in bare_repulsion.items():
    U = Uc - 2 * R
    spectrum = vibronic_spectrum(Uc)
    print(f"Uc = {Uc:.2f} eV: U = {U:+.2f} eV, "
          f"level (+/0) = {upper_level+U:.2f} eV")
    for T in (300, 500):
        kT = kB * T
        for trial_mu in (-0.6, -0.35):
            f = traced_fractions(spectrum, trial_mu, kT)
            assert np.isclose(f[0] * f[2] / f[1]**2, law(U, kT), rtol=1e-6)
        best = minimize_scalar(
            lambda m: -traced_fractions(spectrum, m, kT)[1],
            bounds=(-0.8, -0.1), method="bounded", options={"xatol": 1e-8})
        peak = 1 / (1 + np.exp(-U / (2 * kT)))
        assert np.isclose(-best.fun, peak, rtol=1e-6)
        assert abs(best.x - (upper_level + U / 2)) < 1e-4
        mu = fermi_level(U, kT)
        f = formula_fractions(U, mu, kT)
        assert np.allclose(f, traced_fractions(spectrum, mu, kT), rtol=1e-6)
        n = band_density(kT) * np.exp(mu / kT)
        saved[sign_U, T] = (U, kT, mu, f, n)
        print(f"  {T} K: ratio = {law(U, kT):.4e}, largest + fraction = "
              f"{peak:.4f} at mu = {upper_level+U/2:.3f} eV")
        print(f"    neutrality: mu = {mu:.4f} eV, n = {n:.3e} cm^-3")
        print(f"    fractions 0, +, 2+ = {f[0]:.5f}, {f[1]:.5f}, {f[2]:.3e}")

U, kT, mu, f, n = saved[-1, 500]

# Closed lattice: every microstate of six oxygen sites at fixed total charge.
# Each site is filled, or a vacancy: neutral, + (spin up or down), or 2+.
E2, E1 = 0.0, upper_level
E0 = 2 * E1 - E2 + U
microstates = [("filled", 0, -0.5), ("0", 0, E0), ("+", 1, E1),
               ("+", 1, E1), ("2+", 2, E2)]
unlike_pairs = like_pairs = 0.0
for lattice in itertools.product(microstates, repeat=6):
    if sum(site[1] for site in lattice) != 5:
        continue
    weight = np.exp(-sum(site[2] for site in lattice) / kT)
    names = [site[0] for site in lattice]
    single = names.count("+")
    unlike_pairs += weight * names.count("0") * names.count("2+")
    like_pairs += weight * single * (single - 1)
closed_ratio = unlike_pairs / like_pairs
assert np.isclose(closed_ratio, law(U, kT), rtol=1e-10)
print(f"closed six-site lattice, total charge 5, 500 K: "
      f"pair ratio = {closed_ratio:.4e}")

print("Neglected effects for U = -0.10 eV at 500 K:")
# Excited electronic levels: two-site Hubbard model of a rigid metal pair
# (no local distortion that could trap the electron on one metal atom)
hop, repulsion = 0.30, 2.0
c = annihilators(4)   # left up, left down, right up, right down
occ = [a.T @ a for a in c]
H = repulsion * (occ[0] @ occ[1] + occ[2] @ occ[3])
for left, right in ((0, 2), (1, 3)):
    H -= hop * (c[left].T @ c[right] + c[right].T @ c[left])
count = np.rint(np.diag(sum(occ))).astype(int)
levels = [np.linalg.eigvalsh(H[np.ix_(count == k, count == k)])
          for k in range(3)]
Z = [np.exp(-level / kT).sum() for level in levels]
pair_U = levels[2][0] + levels[0][0] - 2 * levels[1][0]
excited_factor = Z[2] * Z[0] / Z[1]**2 / law(pair_U, kT)
triplet_gap = np.sqrt(repulsion**2 / 4 + 4 * hop**2) - repulsion / 2
predicted = ((1 + 3 * np.exp(-triplet_gap / kT))
             / (1 + np.exp(-2 * hop / kT))**2)
assert np.isclose(excited_factor, predicted, rtol=1e-9)
print(f"  rigid pair model: hopping = {hop:.2f} eV, repulsion = {repulsion:.1f} eV, "
      f"triplet gap = {triplet_gap:.4f} eV")
print(f"  excited levels multiply ratio by {excited_factor:.4f}")

# One mode softer in the neutral state, zero-point energy included
soft = 0.04
quanta = np.arange(2000) + 0.5
soft_factor = (np.exp(-soft * quanta / kT).sum()
               / np.exp(-mode * quanta / kT).sum())
assert np.isclose(soft_factor, np.sinh(mode / (2 * kT))
                  / np.sinh(soft / (2 * kT)), rtol=1e-10)
print(f"  neutral mode softened to {soft:.3f} eV multiplies ratio by "
      f"{soft_factor:.4f}")
print(f"    equivalent shift of U = {-kT*np.log(soft_factor)*1e3:.2f} meV")

# Screening: solve the radial linear screening equation for the induced
# potential u/r, distance in screening lengths; its value at r=0 is u'(0).
points, reach = 4000, 20.0
h = reach / points
bands = np.zeros((3, points - 1))
bands[0, 1:] = bands[2, :-1] = 1 / h**2
bands[1] = -2 / h**2 - 1
source = np.ones(points - 1)
source[-1] += 1 / h**2
u = solve_banded((1, 1), bands, source)
central_potential = (4 * u[0] - u[1]) / (2 * h)
assert abs(central_potential + 1) < 1e-3
eps = permittivity * const.epsilon_0
charge_sum = (n + density * (f[1] + 4 * f[2])) * 1e6
kappa = np.sqrt(e**2 * charge_sum / (eps * kT * e))
w = e * kappa / (8 * np.pi * eps)
print(f"  screening length = {1e9/kappa:.2f} nm, w = {w*1e3:.3f} meV")
print(f"    shift of U = {-2*w*1e3:.3f} meV, ratio multiplied by "
      f"{np.exp(2*w/kT):.4f}")

# Fermi-Dirac electron density by direct integration over the band
prefactor = (2 * mass_ratio * const.m_e * kT * e / const.hbar**2)**1.5
integral = quad(lambda s: 2 * s**2 / (np.exp(s**2 - mu / kT) + 1), 0, 9,
                epsabs=0, epsrel=1e-11)[0]
n_fermi = prefactor * integral / (2 * np.pi**2) / 1e6
degeneracy_error = 1 - n_fermi / n
assert abs(degeneracy_error - np.exp(mu / kT) / 2**1.5) < 1e-5
print(f"  Boltzmann statistics overstates n by {100*degeneracy_error:.4f} %")
holes = band_density(kT) * np.exp(-(gap + mu) / kT)
assert holes < 1e-6 * n
print(f"  hole density (hole mass 1) = {holes:.2e} cm^-3")
mu_heavy = fermi_level(U, kT, 2.0)
f_heavy = formula_fractions(U, mu_heavy, kT)
print(f"  mass doubled: mu = {mu_heavy:.4f} eV, + fraction = {f_heavy[1]:.5f}")

# Tunnelling between vacancies
decay = const.hbar / np.sqrt(2 * mass_ratio * const.m_e
                             * abs(upper_level) * e) * 1e9
spacing = density**(-1 / 3) * 1e7
print(f"  decay length = {decay:.3f} nm, mean spacing = {spacing:.2f} nm, "
      f"exp(-spacing/decay) = {np.exp(-spacing/decay):.1e}")

# Release of an electron from the neutral state: crossing of energy curves
def neutral_curve(q):
    return 2 * site_energy + bare_repulsion[-1] + R * q**2 - 4 * R * q


def ionized_curve(q):
    return site_energy + R * q**2 - 2 * R * q


crossing = brentq(lambda q: neutral_curve(q) - ionized_curve(q), -5, 5)
minimum = minimize_scalar(neutral_curve).fun
barrier = neutral_curve(crossing) - minimum
depth = -(upper_level + U)
assert np.isclose(barrier, (depth + R)**2 / (4 * R), rtol=1e-7)
attempt = mode * e / const.h
release = np.exp(barrier / (kB * 300)) / attempt
print(f"  release barrier = {barrier:.4f} eV, attempt rate = {attempt:.2e} s^-1")
print(f"    release time at 300 K = {release:.1e} s")

print("every check passed")
```

Printed output:

```
vacancy density = 1.00e+18 cm^-3
local mode quantum = 0.050 eV
one-electron relaxation energy R = 0.30 eV
unrelaxed one-electron energy = -0.10 eV
level (2+/+) from band edge = -0.40 eV
effective mass = 1.0 electron masses
relative permittivity = 50; gap = 2.8 eV
T = 300 K: kT = 0.02585 eV, kT ln4 = 0.03584 eV, Nc = 2.509e+19 cm^-3
T = 500 K: kT = 0.04309 eV, kT ln4 = 0.05973 eV, Nc = 5.399e+19 cm^-3
Uc = 0.50 eV: U = -0.10 eV, level (+/0) = -0.50 eV
  300 K: ratio = 1.1964e+01, largest + fraction = 0.1263 at mu = -0.450 eV
    neutrality: mu = -0.2826 eV, n = 4.495e+14 cm^-3
    fractions 0, +, 2+ = 0.99955, 0.00044, 2.367e-06
  500 K: ratio = 2.5462e+00, largest + fraction = 0.2386 at mu = -0.450 eV
    neutrality: mu = -0.3186 eV, n = 3.316e+16 cm^-3
    fractions 0, +, 2+ = 0.96902, 0.02880, 2.179e-03
Uc = 0.70 eV: U = +0.10 eV, level (+/0) = -0.30 eV
  300 K: ratio = 5.2241e-03, largest + fraction = 0.8737 at mu = -0.350 eV
    neutrality: mu = -0.1830 eV, n = 2.117e+16 cm^-3
    fractions 0, +, 2+ = 0.97883, 0.02117, 2.392e-06
  500 K: ratio = 2.4546e-02, largest + fraction = 0.7614 at mu = -0.350 eV
    neutrality: mu = -0.2275 eV, n = 2.751e+17 cm^-3
    fractions 0, +, 2+ = 0.72733, 0.27021, 2.464e-03
closed six-site lattice, total charge 5, 500 K: pair ratio = 2.5462e+00
Neglected effects for U = -0.10 eV at 500 K:
  rigid pair model: hopping = 0.30 eV, repulsion = 2.0 eV, triplet gap = 0.1662 eV
  excited levels multiply ratio by 1.0634
  neutral mode softened to 0.040 eV multiplies ratio by 1.2750
    equivalent shift of U = -10.47 meV
  screening length = 41.04 nm, w = 0.351 meV
    shift of U = -0.702 meV, ratio multiplied by 1.0164
  Boltzmann statistics overstates n by 0.0217 %
  hole density (hole mass 1) = 5.26e-06 cm^-3
  mass doubled: mu = -0.3398 eV, + fraction = 0.04603
  decay length = 0.309 nm, mean spacing = 10.00 nm, exp(-spacing/decay) = 8.5e-15
  release barrier = 0.5333 eV, attempt rate = 1.21e+13 s^-1
    release time at 300 K = 7.5e-05 s
every check passed
```
